\section*{Entropic step repulsion near Pb(111): what is the coefficient of $|p|^3$?}

\textbf{Question.} I model a vicinal surface in the Pb(111) zone at 400 K. Its parallel steps all have the same sign, lie a mean distance $l=5$ nm apart and interact only by not crossing. I assume a step height $h=0.3$ nm and a step stiffness $\tilde\beta=0.4$ eV/nm. With slope $p$, $|p|=h/l$, what is the cubic term in the surface free energy $f(p)$ per area projected onto the terrace plane? Can I find it by following one step between two fixed neighbours?

\subsection*{Answer}

Fixed neighbours give the right form, but a different coefficient from that of wandering ones. The distance between the walls also needs care, as a failed attempt shows.

\subsubsection*{Wrong attempt: its coefficient is false}

Let $y$ run along the mean step direction and $x(y)$ be the step position. For small $dx/dy$, take the cost per length along $y$ to be $\beta+\tfrac12\tilde\beta(dx/dy)^2$, where $\beta$ is the free energy per length of an isolated step. With $\beta$ split off, the summed weight $Z(x,y)$ of all paths reaching $x$ obeys
\begin{equation}
\frac{\partial Z}{\partial y}=\frac{kT}{2\tilde\beta}\,\frac{\partial^2 Z}{\partial x^2}.
\label{eq:diff}
\end{equation}
Hard walls at $x=0$ and $x=w$ require $Z=0$ there. The slowest-decaying mode is
\begin{equation}
Z\propto\sin\frac{\pi x}{w}\,\exp\!\left(-\frac{\pi^2kT}{2\tilde\beta w^2}\,y\right).
\label{eq:mode}
\end{equation}
For a long step, $kT$ times the decay rate is the free energy of confinement per length:
\begin{equation}
\Delta(w)=\frac{(\pi kT)^2}{2\tilde\beta w^2}.
\label{eq:cost}
\end{equation}
Neighbouring steps are $l$ apart, so the walls are put $l$ apart:
\begin{equation}
w=l\quad\Rightarrow\quad \Delta_{\rm wrong}=\frac{(\pi kT)^2}{2\tilde\beta l^2}.
\label{eq:slip}
\end{equation}
Multiplying by the step length per projected area, $1/l=|p|/h$, gives the cubic coefficient
\begin{equation}
g_{\rm wrong}=\frac{(\pi kT)^2}{2\tilde\beta h^3},
\end{equation}
or 543 meV/nm$^2$ for your model.

\subsubsection*{The symptom}

Ask where the step sits. Far from both ends, the paths on either side of a cross-section each contribute a factor $\sin(\pi x/w)$. The normalised position distribution is therefore $(2/w)\sin^2(\pi x/w)$, with mean
\begin{equation}
\langle x\rangle=\int_0^w x\,\frac{2}{w}\sin^2\frac{\pi x}{w}\,dx=\frac w2 .
\label{eq:mean}
\end{equation}
With $w=l$, the mean distance to each neighbour is $l/2$. The premise was $l$.

\subsubsection*{The faulty line and its repair}

Equation \eqref{eq:slip} is at fault. The walls stand for the left \emph{and} right neighbours of the middle step, and these are two spacings apart. Equations \eqref{eq:diff}--\eqref{eq:cost} stand, and $w=2l$ gives
\begin{equation}
\Delta_{\rm walls}=\frac{(\pi kT)^2}{8\tilde\beta l^2}.
\end{equation}
This is the Gruber--Mullins result for fixed neighbours.

\subsubsection*{Letting the neighbours wander}

Now put $N$ steps, $N$ odd, on a periodic width $L=Nl$. Their joint weight obeys \eqref{eq:diff} with the second derivatives summed over all steps, and it vanishes wherever two steps meet. A determinant of plane waves $e^{ik_mx_j}$ meets both conditions, as for free fermions. The choice
\begin{equation}
k_m=\frac{2\pi m}{L},\qquad m=-\frac{N-1}{2},\dots,\frac{N-1}{2}
\end{equation}
makes it proportional to $\prod_{i<j}\sin[\pi(x_j-x_i)/L]$, by the Vandermonde determinant. This product is positive for ordered steps within one period, so it is the slowest-decaying mode. The mean of $k_m^2$ is
\begin{equation}
\frac1N\sum_m k_m^2=\frac{\pi^2}{3l^2}\left(1-\frac1{N^2}\right)\;\longrightarrow\;\frac{\pi^2}{3l^2}
\quad (N\to\infty).
\end{equation}
Multiplying by $(kT)^2/(2\tilde\beta)$ gives the free energy per length of each step,
\begin{equation}
\Delta=\frac{(\pi kT)^2}{6\tilde\beta l^2}.
\end{equation}
Let $\gamma_0$ be the terrace free energy per area. Adding $(\beta+\Delta)/l$ and using $1/l=|p|/h$,
\begin{equation}
f(p)=\gamma_0+\frac{\beta}{h}|p|+g|p|^3,\qquad
g=\frac{(\pi kT)^2}{6\tilde\beta h^3}.
\end{equation}
This holds for small slopes and steps whose sole interaction is non-crossing.

\subsubsection*{Size of the error}

For your model at 400 K and $l=5$ nm:

\begin{center}
\begin{tabular}{lcc}
Treatment & Repulsion per step length & Cubic coefficient\\
 & (meV/nm) & (meV/nm$^2$)\\
\hline
Walls $l$ apart (wrong) & 0.586 & 543\\
Walls $2l$ apart & 0.147 & 136\\
Wandering steps & 0.195 & 181
\end{tabular}
\end{center}

The slip multiplies the fixed-wall result by 4. Against wandering steps, the wrong coefficient is 3 times too large, an excess of 362 meV/nm$^2$. So the answer to your first question is $g=181$ meV/nm$^2$. Fixed neighbours, correctly placed, give three quarters of it.